# Formation energy of V$_{\rm Ga}$ and As$_{\rm Ga}$ from the grand potential

## 1. What I hold fixed, and my conventions

I take a GaAs crystal with $M$ gallium sites and $M$ arsenic sites at temperature $T$ and pressure $p$. It exchanges neutral Ga atoms, neutral As atoms and electrons with reservoirs whose chemical potentials are $\mu_{\rm Ga}$, $\mu_{\rm As}$ and $\mu_e$. I want the number of gallium vacancies and arsenic antisites that minimises the grand potential

$$\Omega = G-\sum_i \mu_i N_i-\mu_e N_e ,\qquad i={\rm Ga, As}.$$

The number of sites $M$ stays fixed during this minimisation.

My counting conventions are these.

- $N_i$ is the number of atoms of element $i$ in the crystal.
- $N_e$ is the number of excess electrons, that is, electrons minus the total number of protons in the nuclei. A neutral crystal has $N_e=0$.
- A defect state $s=(X,q)$ is a defect $X$ in charge state $q$, with charge $+qe$ and $e>0$. There are $N_s$ defects in state $s$.
- $n_i^{(s)}$ is the number of atoms of element $i$ added to the perfect crystal to make one defect. An atom removed counts as $-1$.

For the two defects of interest this gives

| defect | $n_{\rm Ga}$ | $n_{\rm As}$ |
|---|---|---|
| V$_{\rm Ga}$ | $-1$ | $0$ |
| As$_{\rm Ga}$ | $-1$ | $+1$ |

The physical premises are these.

1. Every Ga site holds either its regular Ga atom or one defect in one state $s$. The As sublattice is perfect.
2. Defects do not interact. For a specified arrangement, the Gibbs energy is that of the perfect crystal plus one fixed contribution per defect.
3. That contribution equals the total-energy difference $E(s)-E_{\rm bulk}$. Here $E(s)$ is the energy of a crystal with one isolated defect, and $E_{\rm bulk}$ is the energy of the same crystal without it. The changes in vibrational free energy and in $pV$ are thereby set to zero.
4. A defect at a given site has $g_s$ internal states of equal energy, from spin or orientation. A regular site has one.
5. Band carriers and a fixed set of dopants contribute to $\Omega$ a term that depends on $T$ and $\mu_e$ but not on the $N_s$.

Premise 3 can be relaxed without touching the algebra: if I replace $E(s)-E_{\rm bulk}$ by the corresponding Gibbs energy difference, each formula below holds with a formation Gibbs energy in place of the formation energy.

## 2. Collecting the cost of one defect

I first write the particle numbers. Each defect changes the atom count by $n_i^{(s)}$, so

$$N_i=M+\sum_s n_i^{(s)}N_s .$$

For the electrons the sign needs care. A defect of charge $+qe$ has $q$ fewer electrons than its nuclei have protons. It therefore contributes $-q$ to $N_e$:

$$N_e=N_e^{\rm bg}-\sum_s q_sN_s ,$$

where $N_e^{\rm bg}$ is the contribution of the carriers and dopants of premise 5.

If $W$ is the number of microscopic states that share the same set $\{N_s\}$, the configurational entropy is $k\ln W$ and

$$G=G_0+G_{\rm bg}+\sum_sN_s\,[E(s)-E_{\rm bulk}]-kT\ln W .$$

$G_0$ belongs to the perfect crystal and $G_{\rm bg}$ to the background. I insert these three expressions into $\Omega$. All terms without $N_s$ go into a constant $\Omega_0$, and what multiplies $N_s$ is collected:

$$\Omega=\Omega_0+\sum_sN_sE_f(s)-kT\ln W ,$$

$$E_f(s)=E(s)-E_{\rm bulk}-\sum_i n_i^{(s)}\mu_i+q_s\mu_e .$$

The plus sign before $q_s\mu_e$ comes from two minus signs: one in the definition of $\Omega$, one in the electron count. For a positive defect, $q$ electrons have gone to the reservoir, which adds $\mu_e$ to the cost for each.

I measure the Fermi level from the valence band maximum $E_V$ of the perfect crystal, so that $\mu_e=E_V+E_F$ defines $E_F$. Then

$$\boxed{E_f(X^q)=E(X^q)-E_{\rm bulk}-\sum_i n_i\mu_i+q\,(E_V+E_F)}$$

This is the Zhang-Northrup formation energy. Up to here it is the coefficient of $N_s$ in $\Omega$. The minimisation has to show that it governs the concentration.

## 3. Counting the arrangements

The number of regular Ga sites is $N_0=M-\sum_sN_s$. Distributing the regular atoms and the defects over $M$ sites gives a multinomial coefficient, and each defect brings its $g_s$ internal states:

$$W=\frac{M!}{N_0!\,\prod_sN_s!}\prod_sg_s^{N_s}.$$

I take all the numbers large and use Stirling's formula $\ln N!\simeq N\ln N-N$. The linear terms cancel because $N_0+\sum_sN_s=M$. With site fractions $x_s=N_s/M$ and $x_0=1-\sum_sx_s$,

$$\frac{\ln W}{M}=-x_0\ln x_0-\sum_sx_s\ln\frac{x_s}{g_s}.$$

The part of the grand potential per Ga site that depends on the defects is then

$$\omega=\frac{\Omega-\Omega_0}{M}=\sum_sx_sE_f(s)+kT\left[\sum_sx_s\ln\frac{x_s}{g_s}+x_0\ln x_0\right].$$

## 4. Minimising

I vary one $x_s$ and keep the other defect fractions fixed. The regular fraction follows with $\partial x_0/\partial x_s=-1$, so

$$\frac{\partial\omega}{\partial x_s}=E_f(s)+kT\left[\ln\frac{x_s}{g_s}+1-\ln x_0-1\right]=0 .$$

The two ones cancel and leave

$$\frac{x_s}{x_0}=g_s\,e^{-E_f(s)/kT}\equiv y_s .$$

I still need $x_0$. Summing over $s$ and using $x_0+\sum_sx_s=1$ gives $x_0(1+z)=1$ with $z=\sum_sy_s$. Hence

$$x_s=\frac{g_s\,e^{-E_f(s)/kT}}{1+z},\qquad z=\sum_{s'}g_{s'}\,e^{-E_f(s')/kT}.$$

To see that this is a minimum I take the second derivatives,

$$\frac{\partial^2\omega}{\partial x_s\partial x_{s'}}=kT\left[\frac{\delta_{ss'}}{x_s}+\frac1{x_0}\right].$$

For any nonzero set of variations $v_s$ the quadratic form is

$$kT\left[\sum_s\frac{v_s^2}{x_s}+\frac{\left(\sum_sv_s\right)^2}{x_0}\right]>0 .$$

So $\omega$ is strictly convex, and its stationary point is its one minimum.

With $N_{\rm site}$ the number of Ga sites per volume, the concentration is $c_s=N_{\rm site}x_s$. If the defects are dilute in the sense $z\ll1$, I drop $z$ from the denominator:

$$\boxed{c_s=N_{\rm site}\,g_s\,e^{-E_f(s)/kT}}$$

The dilute formula divided by the full one is $1+z$. Its relative excess is therefore $z$ itself, a number I can evaluate for each case. Note that $z$ contains all defects that compete for the Ga site: a common antisite lowers the vacancy fraction through $x_0$ even though the two do not interact.

## 5. Two checks on the minimisation

**Without Stirling.** I can also sum over all defect numbers with their statistical weights instead of looking for the minimum. By the multinomial theorem,

$$\sum_{\{N_s\}}W\,e^{-\sum_sN_sE_f(s)/kT}=\Big(1+\sum_sy_s\Big)^M=(1+z)^M .$$

The mean number in state $s$ follows by differentiating the logarithm:

$$\langle N_s\rangle=y_s\frac{\partial}{\partial y_s}\,M\ln(1+z)=\frac{M\,y_s}{1+z}.$$

This is the result of the minimisation, now for any $M$. Stirling's formula has not changed the mean concentration.

**The signs of the exchange terms.** At the minimum $\ln(x_s/g_s)=-E_f(s)/kT+\ln x_0$. Putting this into $\omega$ cancels the formation energies, and the rest adds up to

$$\omega_{\min}=kT\ln x_0\Big(\sum_sx_s+x_0\Big)=-kT\ln(1+z).$$

Thermodynamics requires that $-\partial\Omega/\partial\mu_e$ be the number of excess electrons. Since $\partial E_f(s)/\partial\mu_e=q_s$,

$$-\frac{\partial\omega_{\min}}{\partial\mu_e}=-\sum_sq_sx_s ,$$

which is the defect part of $N_e/M$ from section 2. In the same way $\partial E_f(s)/\partial\mu_i=-n_i^{(s)}$ gives $-\partial\omega_{\min}/\partial\mu_i=\sum_sn_i^{(s)}x_s$, the change in the atom count per site. Both signs in $E_f$ are therefore the right ones.

## 6. Who sets the Fermi level

So far $\mu_e$ was given by a reservoir. An isolated piece of crystal that must stay neutral has no such freedom. There I minimise $G-\sum_i\mu_iN_i$ under the constraint $N_e=0$. With a Lagrange multiplier $\mu_e$ for the constraint, the function to make stationary is

$$G-\sum_i\mu_iN_i-\mu_eN_e ,$$

which is $\Omega$ again. The concentrations keep their form, and the value of $\mu_e$ follows from

$$N_e^{\rm bg}(\mu_e)=\sum_sq_sN_s(\mu_e).$$

The formation energy of a charged defect is thus a function of $E_F$ until this neutrality condition is solved together with the concentrations.

## 7. The zero of the electrostatic potential

$E(X^q)$ and $E_V$ both depend on where I put the zero of the electrostatic potential. I add a constant $\varphi$ to the potential everywhere and follow each term of $E_f$.

- A nucleus with $Z$ protons gains $Ze\varphi$ and an electron gains $-e\varphi$. The crystal with the defect has net charge $qe$, so $E(X^q)$ changes by $+qe\varphi$.
- The perfect crystal is neutral, so $E_{\rm bulk}$ does not change.
- The $\mu_i$ refer to neutral atoms and do not change.
- $E_V$ is the energy of one electron, so it changes by $-e\varphi$.
- $E_F$ is the difference $\mu_e-E_V$, and both move together. It does not change.

The sum is

$$\delta E_f=qe\varphi+q(-e\varphi)=0 .$$

The cancellation needs the same $\varphi$ in both terms. Suppose instead that the potential in the defect calculation lies higher by $\varphi$ than the one on which $E_V$ was read. Then the second term is missing. The error in the formation energy, and the factor by which it changes the concentration in the dilute limit at fixed $E_F$, are

$$\delta E_f=qe\varphi,\qquad \frac{c_{\rm wrong}}{c}=e^{-qe\varphi/kT}.$$

For a neutral defect there is no error. For a charged one the two potentials have to be aligned before $E_V$ is inserted.

## 8. Atomic chemical potentials in GaAs

I write $\mu_i=\mu_i^{\rm ref}+\Delta\mu_i$, where $\mu_i^{\rm ref}$ belongs to a chosen elemental phase at the same $T$ and $p$. I require that this phase does not grow at the expense of the reservoir, which means $\Delta\mu_i\le0$.

I further take the reservoirs to be in equilibrium with perfect GaAs. Moving one Ga and one As atom from the reservoirs into the perfect crystal then costs nothing:

$$\mu_{\rm Ga}+\mu_{\rm As}=\mu_{\rm GaAs}.$$

With $h=\mu_{\rm Ga}^{\rm ref}+\mu_{\rm As}^{\rm ref}-\mu_{\rm GaAs}$, the decrease in Gibbs energy per formula unit when the compound forms from the reference phases, this reads

$$\Delta\mu_{\rm Ga}+\Delta\mu_{\rm As}=-h .$$

One variable remains. I choose $\Delta\mu_{\rm As}$, which runs from $-h$ (Ga-rich limit, where $\Delta\mu_{\rm Ga}=0$) to $0$ (As-rich limit).

Now the two defects. From the table in section 1, the vacancy carries the term $+\mu_{\rm Ga}$ and the antisite carries $+\mu_{\rm Ga}-\mu_{\rm As}$. Replacing $\Delta\mu_{\rm Ga}$ by $-h-\Delta\mu_{\rm As}$ gives

$$E_f({\rm V}_{\rm Ga}^q)=E_f^{\rm As\text{-}rich}({\rm V}_{\rm Ga}^q)-\Delta\mu_{\rm As},$$

$$E_f({\rm As}_{\rm Ga}^q)=E_f^{\rm As\text{-}rich}({\rm As}_{\rm Ga}^q)-2\Delta\mu_{\rm As}.$$

From the As-rich to the Ga-rich limit at fixed $E_F$, the vacancy becomes more expensive by $h$ and the antisite by $2h$. In the dilute limit their concentrations fall by the factors $e^{-h/kT}$ and $e^{-2h/kT}$.

## 9. Numbers for a model of GaAs

I evaluate the formulas at 1100 K for a model crystal with the GaAs structure. Its parameters are assumed: 2.2 × 10²² Ga sites per cm³, $h=$ 0.8 eV, and a Fermi level at $E_F=$ 0.9 eV above the valence band maximum, held there by the background. The model contains four defect states. Their degeneracies and their As-rich formation energies at $E_F=0$ are assumed too:

| state | $g$ | $E_f$ at $E_F=0$ (eV, assumed) |
|---|---|---|
| V$_{\rm Ga}^{3-}$ | 1 | 4.1 |
| As$_{\rm Ga}^{0}$ | 1 | 1.6 |
| As$_{\rm Ga}^{+}$ | 2 | 0.9 |
| As$_{\rm Ga}^{2+}$ | 1 | 0.4 |

The thermal energy is $kT=$ 0.0948 eV. For the vacancy $q=-3$, and the Fermi level lowers the cost:

$$E_f({\rm V}_{\rm Ga}^{3-})=E_f(E_F=0)-3E_F .$$

This is 1.40 eV in the As-rich limit. Its Boltzmann factor is 3.85 × 10⁻⁷, and multiplying by the site density gives 8.48 × 10¹⁵ vacancies per cm³. The other states follow in the same way with their own $q$. For the Ga-rich columns I add $h$ to the vacancy and $2h$ to the antisites:

| state | $E_f$, As-rich (eV) | $c$, As-rich (cm⁻³) | $E_f$, Ga-rich (eV) | $c$, Ga-rich (cm⁻³) |
|---|---|---|---|---|
| V$_{\rm Ga}^{3-}$ | 1.40 | 8.48 × 10¹⁵ | 2.20 | 1.83 × 10¹² |
| As$_{\rm Ga}^{0}$ | 1.60 | 1.03 × 10¹⁵ | 3.20 | 4.80 × 10⁷ |
| As$_{\rm Ga}^{+}$ | 1.80 | 2.49 × 10¹⁴ | 3.40 | 1.16 × 10⁷ |
| As$_{\rm Ga}^{2+}$ | 2.20 | 1.83 × 10¹² | 3.80 | 8.56 × 10⁴ |

I read three things from the model.

**Diluteness.** In the As-rich limit $z=$ 4.43 × 10⁻⁷. This is the relative excess of the dilute formula over the full one, so dropping $z$ from the denominator changes none of the printed digits by more than rounding. In the Ga-rich limit all formation energies are higher, and $z$ is smaller still.

**Stoichiometry.** Going from As-rich to Ga-rich multiplies the vacancy concentration by 2.16 × 10⁻⁴ and each antisite concentration by 4.67 × 10⁻⁸. At this Fermi level the vacancies outnumber the antisites in both limits.

**Charge.** In the As-rich limit the defects together carry a net negative charge of 2.52 × 10¹⁶ elementary charges per cm³. By the neutrality condition of section 6, the carriers and dopants must supply the same amount of positive charge to keep $E_F$ where I put it.

Finally, the potential reference. If the potential in the vacancy calculation lay higher by an assumed 0.1 V than the one used for $E_V$, the error for $q=-3$ would be $-3e\varphi=$ −0.300 eV. The vacancy concentration would come out too large by a factor of 23.7, while that of the neutral antisite would stay as it is.